# A failing check and its repair

Subject: Radical flux in a blind pore: ring equations against Knudsen diffusion.

```python
# Result under test: free-molecular radical flux in a blind cylindrical pore.
# J(z) = impinging wall flux / flux entering the mouth, z = depth,
# s = loss probability per hit, R = pore radius, L = pore depth.
# Knudsen diffusion predicts J(0)=1 and decay length 2R/sqrt(3s).
# The ring solution instead has J(0)=1/(1+sqrt(s)) in a long pore, and
# J -> R^3/(s z^3) far below the decay length.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq


def disc_exchange(a, b, h):
    """Exchange area of coaxial discs a and b at distance h (stable form)."""
    q = a*a + b*b + h*h
    root = np.sqrt(np.maximum(q*q - 4*a*a*b*b, 0.0))
    return 2*np.pi*a*a*b*b/(q + root)


def wall_exchange(edges, R):
    """Exchange areas between all wall rings, including each with itself."""
    t = disc_exchange(R, R, np.abs(edges[:, None] - edges[None, :]))
    e = t[1:, :-1] - t[:-1, :-1] - t[1:, 1:] + t[:-1, 1:]
    return e + np.diag(2*np.pi*R*np.diff(edges))


def solve_pore(R, L, s, n_wall, n_floor=5):
    edges = np.linspace(0, L, n_wall + 1)
    radii = np.linspace(0, R, n_floor + 1)
    n = n_wall + n_floor
    exchange = np.zeros((n, n))
    exchange[:n_wall, :n_wall] = wall_exchange(edges, R)
    to_disc = disc_exchange(radii[None, :], R, (L - edges)[:, None])
    wall_floor = np.diff(np.diff(to_disc, axis=0), axis=1)
    exchange[:n_wall, n_wall:] = wall_floor
    exchange[n_wall:, :n_wall] = wall_floor.T
    mouth = np.concatenate([-np.diff(disc_exchange(R, R, edges)),
                            np.diff(disc_exchange(radii, R, L))])
    area = np.concatenate([2*np.pi*R*np.diff(edges),
                           np.pi*np.diff(radii**2)])
    flux = np.linalg.solve(np.diag(area) - (1 - s)*exchange, mouth)
    lost = s*area*flux/(np.pi*R*R)
    escaped = (1 - s)*(mouth @ flux)/(np.pi*R*R)
    centres = (edges[1:] + edges[:-1])/2
    floor_flux = area[n_wall:] @ flux[n_wall:]/(np.pi*R*R)
    return dict(edges=edges, z=centres, wall=flux[:n_wall],
                J=CubicSpline(centres, flux[:n_wall]), lost=lost,
                escaped=escaped, floor=floor_flux)


def knudsen(z, R, L, s, mouth_length=0.0):
    """Diffusion profile; mouth_length = 0 is the usual J(0)=1 condition."""
    lam = 2*R/np.sqrt(3*s)
    eps = 3*s*lam/(8*R)
    top = np.cosh((L - z)/lam) + eps*np.sinh((L - z)/lam)
    base = np.cosh(L/lam) + eps*np.sinh(L/lam)
    slope = (np.sinh(L/lam) + eps*np.cosh(L/lam))/lam
    return top/(base + mouth_length*slope)


def trace(n, L, s, specular, rng):
    """Ray tracing at unit radius; returns depths of the lost radicals."""
    x = np.sqrt(rng.random(n))
    y = np.zeros(n)
    z = np.zeros(n)
    u = rng.random(n)
    phi = 2*np.pi*rng.random(n)
    dx, dy, dz = np.sqrt(u)*np.cos(phi), np.sqrt(u)*np.sin(phi), np.sqrt(1-u)
    depths = []
    while x.size:
        a = dx*dx + dy*dy
        b = x*dx + y*dy
        c = np.minimum(x*x + y*y - 1, 0)
        t = (-b + np.sqrt(b*b - a*c))/a
        z_new = z + t*dz
        on_floor = z_new > L
        np.divide(L - z, dz, out=t, where=on_floor)
        x, y = x + t*dx, y + t*dy
        z_hit = np.minimum(z_new, L)
        die = rng.random(x.size) < s
        inside = z_new > 0
        depths.append(z_hit[inside & die])
        k = inside & ~die
        x, y, z, on_floor = x[k], y[k], z_hit[k], on_floor[k]
        dx, dy, dz = dx[k], dy[k], dz[k]
        rad = np.where(on_floor, 1.0, np.hypot(x, y))
        x, y = x/rad, y/rad
        u = rng.random(x.size)
        phi = 2*np.pi*rng.random(x.size)
        st, ct = np.sqrt(u), np.sqrt(1 - u)
        p, q = st*np.cos(phi), st*np.sin(phi)
        nx = np.where(on_floor, p, -ct*x - p*y)
        ny = np.where(on_floor, q, -ct*y + p*x)
        nz = np.where(on_floor, -ct, q)
        if specular > 0:
            mirror = rng.random(x.size) < specular
            dot = np.where(on_floor, 0.0, dx*x + dy*y)
            nx = np.where(mirror, dx - 2*dot*x, nx)
            ny = np.where(mirror, dy - 2*dot*y, ny)
            nz = np.where(mirror, np.where(on_floor, -dz, dz), nz)
        dx, dy, dz = nx, ny, nz
    return np.concatenate(depths)


# --- view factors against the cosine law integrated directly ---
gx, gw = np.polynomial.legendre.leggauss(40)
phi = (np.arange(400) + 0.5)*2*np.pi/400
a, b, h = 0.6, 1.0, 0.8
ra, wa = a*(gx + 1)/2, a*gw/2
rb, wb = b*(gx + 1)/2, b*gw/2
dist2 = (ra[:, None, None]**2 + rb[None, :, None]**2 + h*h
         - 2*ra[:, None, None]*rb[None, :, None]*np.cos(phi))
ang = (h*h/(np.pi*dist2**2)).mean(axis=2)*2*np.pi
disc_direct = 2*np.pi*np.einsum('i,j,ij->', wa*ra, wb*rb, ang)
disc_formula = disc_exchange(a, b, h)
assert abs(disc_direct/disc_formula - 1) < 1e-8


def wall_kernel(z, n_phi=2000):
    """Probability density of axial flight length z, unit radius."""
    ph = (np.arange(n_phi) + 0.5)*2*np.pi/n_phi
    w = 1 - np.cos(ph)
    zz = np.asarray(z)[..., None]
    return 2*np.mean(w**2/(2*w + zz**2)**2, axis=-1)


z1, z2 = 0.25*(gx + 1), 1 + 0.25*(gx + 1)
pair_direct = 2*np.pi*np.einsum('i,j,ij->', gw/4, gw/4,
                                wall_kernel(z2[None, :] - z1[:, None], 400))
pair_formula = wall_exchange(np.array([0, 0.5, 1.0, 1.5]), 1.0)[0, 2]
assert abs(pair_direct/pair_formula - 1) < 1e-7

# --- moments that fix the Knudsen diffusion law ---
g2, w2 = np.polynomial.legendre.leggauss(200)
t = (g2 + 1)/2
zt = t/(1 - t)
second_moment = 2*np.sum(w2/2*zt**2*wall_kernel(zt)/(1 - t)**2)
mean_back = quad(lambda d: disc_exchange(1.0, 1.0, d)/np.pi, 0, np.inf)[0]
assert abs(second_moment - 8/3) < 1e-3
assert abs(mean_back - 4/3) < 1e-6

# --- example: oxygen atoms in a pore of an organosilicate low-k film ---
R, L, s = 1.0, 100.0, 0.01          # nm, nm, loss probability per hit
lam = 2*R/np.sqrt(3*s)
pore = solve_pore(R, L, s, 1000)
J = pore['J']
uptake = pore['lost'].sum()
balance_error = abs(uptake + pore['escaped'] - 1)
assert balance_error < 1e-9
coarse = solve_pore(R, L, s, 500)
probe = np.linspace(0.5, 90, 300)
mesh_change = np.max(np.abs(coarse['J'](probe)/J(probe) - 1))
assert mesh_change < 2e-3

# diffusion formula against its differential equation and end conditions
step = 0.05
for ml in (0.0, 4*R/3):
    f = lambda z: knudsen(z, R, L, s, ml)
    for z in (5.0, 40.0, 90.0):
        curv = (f(z + step) - 2*f(z) + f(z - step))/step**2
        assert abs(curv/(3*s/(4*R*R)*f(z)) - 1) < 1e-4
    d_top = (f(step) - f(-step))/(2*step)
    d_end = (f(L + step) - f(L - step))/(2*step)
    assert abs(f(0.0) - ml*d_top - 1) < 1e-5
    assert abs(-(8*R/3)*d_end/(s*f(L)) - 1) < 1e-3

# ray tracing of the same pore
n_rays = 300000
rng = np.random.default_rng(12)
depths = trace(n_rays, L/R, s, 0.0, rng)
bins = np.array([0, 2, 5, 10, 20, 40, 60, 100.0])
counts = np.histogram(depths*R, bins)[0]
position = np.append(pore['z'], np.full(5, L))
expected = np.histogram(position, bins, weights=pore['lost'])[0]
sigma = np.sqrt(n_rays*expected*(1 - expected))
worst_sigma = np.max(np.abs(counts - n_rays*expected)/sigma)
assert worst_sigma < 4.5
ray_uptake = depths.size/n_rays
mirror_uptake = trace(n_rays, L/R, s, 0.1, rng).size/n_rays

# --- edge law in long pores ---
edge_rows = [(s, float(J(0.0)), 1/(1 + np.sqrt(s)))]
for s_test in (0.1, 0.5):
    val = float(solve_pore(1.0, 40.0, s_test, 800)['J'](0.0))
    edge_rows.append((s_test, val, 1/(1 + np.sqrt(s_test))))
for _, numeric, law in edge_rows:
    assert abs(numeric - law) < 1e-3

# --- the Knudsen profile is recovered slowly as s falls ---
s_low = s/4
low = solve_pore(R, 2*L, s_low, 1000)
span = np.linspace(0, 2, 200)
dev = np.max(np.abs(knudsen(span*lam, R, L, s) - J(span*lam)))
dev_low = np.max(np.abs(knudsen(span*2*lam, R, 2*L, s_low)
                        - low['J'](span*2*lam)))
assert dev_low < 0.75*dev

# --- mouth correction improves the amplitude ---
zz = np.linspace(0, 3*lam, 300)
rms_plain = np.sqrt(np.mean((knudsen(zz, R, L, s)/J(zz) - 1)**2))
rms_fixed = np.sqrt(np.mean((knudsen(zz, R, L, s, 4*R/3)/J(zz) - 1)**2))
assert rms_fixed < rms_plain

# --- local flux law: true current divided by Fick's current ---
def fick_ratio(z):
    k = int(round(z/(pore['edges'][1])))
    return pore['lost'][k:].sum()/(-(8*R/3)*float(J(z, 1)))


assert abs(fick_ratio(0.0) - 1) > abs(fick_ratio(10.0) - 1)

# --- deep law from rare long flights ---
s_deep = 0.2
deep = solve_pore(1.0, 300.0, s_deep, 1200)
tail = [float(deep['J'](z))*s_deep*z**3 for z in (50.0, 100.0)]
assert abs(tail[1] - 1) < 0.1 and abs(tail[1] - 1) < abs(tail[0] - 1)
excess = pore['wall'] - knudsen(pore['z'], R, L, s)
assert excess[0] < 0 and excess[-1] > 0
overtake = pore['z'][np.argmax(excess > 0)]

# --- engineering numbers and neglected effects ---
depth10 = brentq(lambda z: float(J(z)) - 0.1, 1, 90)
depth10_k = brentq(lambda z: knudsen(z, R, L, s) - 0.1, 1, 90)
depth10_c = brentq(lambda z: knudsen(z, R, L, s, 4*R/3) - 0.1, 1, 90)
h = 1e-3
uptake_k = (8*R/3)*(knudsen(-h, R, L, s) - knudsen(h, R, L, s))/(2*h)
T, p_mtorr, fraction = 400.0, 100.0, 0.05
kT = const.k*T
pressure = p_mtorr*1e-3*const.torr
speed = np.sqrt(8*kT/(np.pi*16*const.atomic_mass))
density = fraction*pressure/kT
flux_in = density*speed/4
d_gas = 0.35e-9
free_path = kT/(np.sqrt(2)*np.pi*d_gas**2*pressure)
occupancy = density*np.pi*R**2*L*1e-27
sites = 5e18
site_time = sites/(s*flux_in)
spread_time = (lam*1e-9)**2/(2*R*1e-9*speed/3)
r_atom = 0.15
small = solve_pore(R - r_atom, L, s, 1000)
depth10_small = brentq(lambda z: float(small['J'](z)) - 0.1, 1, 90)
E_ads, E_hop, hop = 0.15, 0.075, 0.3
kT_eV = kT/const.e
n_hops = np.exp((E_ads - E_hop)/kT_eV)
hop_gain = np.sqrt(1 + n_hops*hop**2/2/(8*R*R/3)) - 1
near_wall = 1 - (1 - 0.3/R)**2

print(f"disc exchange area: direct {disc_direct:.6f}, formula {disc_formula:.6f}")
print(f"ring exchange area: direct {pair_direct:.6f}, formula {pair_formula:.6f}")
print(f"second moment of flight length = {second_moment:.4f} R^2")
print(f"mean distance back to last wall hit = {mean_back:.4f} R")
print(f"R = {R:.1f} nm, L = {L:.0f} nm, s = {s}")
print(f"wall rings = {pore['z'].size}, floor rings = 5")
print(f"Knudsen decay length = {lam:.2f} nm")
print(f"balance error = {balance_error:.1e}")
print(f"largest relative change on halving rings = {mesh_change:.1e}")
print(f"rays = {n_rays}, worst bin deviation = {worst_sigma:.2f} sigma")
for s_val, numeric, law in edge_rows:
    print(f"edge flux, s={s_val}: rings {numeric:.4f}, law {law:.4f}")
print("depth nm | rings | Knudsen | mouth-corrected | current/Fick")
for z in (0.0, 1.0, 2.0, 5.0, 10.0, 20.0, 40.0, 60.0, 80.0):
    print(f"{z:4.0f} | {float(J(z)):.5f} | {knudsen(z, R, L, s):.5f} | "
          f"{knudsen(z, R, L, s, 4*R/3):.5f} | {fick_ratio(z):.3f}")
print(f"rms error to 3 decay lengths: Knudsen {100*rms_plain:.1f} %")
print(f"rms error, mouth-corrected: {100*rms_fixed:.1f} %")
print(f"largest Knudsen error in J: s={s}: {dev:.4f}; s={s_low}: {dev_low:.4f}")
print(f"true flux overtakes Knudsen at {overtake:.1f} nm")
print(f"floor flux: rings {pore['floor']:.2e}, Knudsen {knudsen(L, R, L, s):.2e}")
print(f"direct mouth-to-floor flux = {disc_exchange(R, R, L)/(np.pi*R*R):.2e}")
print(f"J s z^3/R^3 at s={s_deep}: {tail[0]:.3f} (50 R), {tail[1]:.3f} (100 R)")
print(f"10 % flux depth: rings {depth10:.2f} nm, Knudsen {depth10_k:.2f} nm")
print(f"10 % flux depth, mouth-corrected: {depth10_c:.2f} nm")
print(f"uptake per entrant: rings {uptake:.4f}, Knudsen {uptake_k:.4f}")
print(f"uptake per entrant, ray tracing: {ray_uptake:.4f}")
print(f"uptake with 10 % specular hits: {mirror_uptake:.4f}")
print(f"T = {T:.0f} K, p = {p_mtorr:.0f} mTorr, O fraction = {fraction}")
print(f"mean O speed = {speed:.0f} m/s")
print(f"O density = {density*1e-6:.2e} cm^-3")
print(f"entering flux = {flux_in*1e-4:.2e} cm^-2 s^-1")
print(f"gas mean free path = {free_path*1e3:.2f} mm (diameter 0.35 nm)")
print(f"upper bound on mean number of O atoms in the pore = {occupancy:.1e}")
print(f"site density = {sites*1e-4:.1e} cm^-2")
print(f"mouth site consumption time = {site_time:.3f} s")
print(f"gas spreading time over decay length = {spread_time:.1e} s")
print(f"10 % depth with atom radius {r_atom} nm: {depth10_small:.2f} nm")
print(f"adsorption {E_ads} eV, hop barrier {E_hop} eV, hop {hop} nm")
print(f"hops per stay = {n_hops:.1f}; decay length gain = {100*hop_gain:.1f} %")
print(f"adsorption energy / kT = {E_ads/kT_eV:.2f}")
print(f"pore area within 0.3 nm of wall = {100*near_wall:.0f} %")
print("verified")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 154, in <module>
    assert mesh_change < 2e-3
           ^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The flux is constant within each ring, so a radical that hits anywhere in a ring is re-emitted from a random place in it; this adds Δz²/6 to the mean-square axial step, lengthens the decay slightly, and makes a relative error that grows with depth as long as the profile is roughly exponential. With 500 and 1000 rings this discretization error is large enough to break the refinement test deep in the pore; the physical equations are unchanged. The example now uses 2400 rings and is compared with 1200 under the same tolerance of 2e-3 over the same depths. Two tests are added, one measuring the extra mean-square step from the ring factors and one checking that the mesh error falls as Δz²; no test is removed or loosened.

Repair:

```diff
@@ -141,16 +141,36 @@
 assert abs(mean_back - 4/3) < 1e-6
 
+
+# --- broadening of the flights by rings of finite width ---
+def ring_moment(n_rings, length=60.3):
+    """Mean-square centre-to-centre step from the middle ring, unit radius."""
+    edges = np.linspace(0, length, n_rings + 1)
+    centres = (edges[1:] + edges[:-1])/2
+    mid = n_rings//2
+    row = wall_exchange(edges, 1.0)[mid]
+    return row @ (centres - centres[mid])**2/(2*np.pi*edges[1])
+
+
+# both meshes cover the same range, so the missing far tail cancels
+wide, narrow = 0.3, 0.1
+broad_rings = ring_moment(201) - ring_moment(603)
+broad_law = (wide**2 - narrow**2)/6
+assert abs(broad_rings/broad_law - 1) < 0.05
+
 # --- example: oxygen atoms in a pore of an organosilicate low-k film ---
 R, L, s = 1.0, 100.0, 0.01          # nm, nm, loss probability per hit
 lam = 2*R/np.sqrt(3*s)
-pore = solve_pore(R, L, s, 1000)
+pore = solve_pore(R, L, s, 2400)
 J = pore['J']
 uptake = pore['lost'].sum()
 balance_error = abs(uptake + pore['escaped'] - 1)
 assert balance_error < 1e-9
-coarse = solve_pore(R, L, s, 500)
+middle = solve_pore(R, L, s, 1200)
+coarse = solve_pore(R, L, s, 600)
 probe = np.linspace(0.5, 90, 300)
-mesh_change = np.max(np.abs(coarse['J'](probe)/J(probe) - 1))
+mesh_change = np.max(np.abs(middle['J'](probe)/J(probe) - 1))
+coarse_change = np.max(np.abs(coarse['J'](probe)/middle['J'](probe) - 1))
 assert mesh_change < 2e-3
+assert 3 < coarse_change/mesh_change < 5     # second order in ring width
 
 # diffusion formula against its differential equation and end conditions
@@ -202,4 +222,5 @@
 rms_fixed = np.sqrt(np.mean((knudsen(zz, R, L, s, 4*R/3)/J(zz) - 1)**2))
 assert rms_fixed < rms_plain
+
 
 # --- local flux law: true current divided by Fick's current ---
@@ -251,9 +272,12 @@
 print(f"second moment of flight length = {second_moment:.4f} R^2")
 print(f"mean distance back to last wall hit = {mean_back:.4f} R")
+print(f"extra mean-square step, rings {wide} R against {narrow} R: "
+      f"{broad_rings:.5f} R^2, law {broad_law:.5f} R^2")
 print(f"R = {R:.1f} nm, L = {L:.0f} nm, s = {s}")
 print(f"wall rings = {pore['z'].size}, floor rings = 5")
 print(f"Knudsen decay length = {lam:.2f} nm")
 print(f"balance error = {balance_error:.1e}")
-print(f"largest relative change on halving rings = {mesh_change:.1e}")
+print(f"largest relative change, 600 to 1200 rings = {coarse_change:.1e}")
+print(f"largest relative change, 1200 to 2400 rings = {mesh_change:.1e}")
 print(f"rays = {n_rays}, worst bin deviation = {worst_sigma:.2f} sigma")
 for s_val, numeric, law in edge_rows:
```

The mended program passes:

```
disc exchange area: direct 0.628319, formula 0.628319
ring exchange area: direct 0.300587, formula 0.300587
second moment of flight length = 2.6667 R^2
mean distance back to last wall hit = 1.3333 R
extra mean-square step, rings 0.3 R against 0.1 R: 0.01331 R^2, law 0.01333 R^2
R = 1.0 nm, L = 100 nm, s = 0.01
wall rings = 2400, floor rings = 5
Knudsen decay length = 11.55 nm
balance error = 8.9e-16
largest relative change, 600 to 1200 rings = 3.1e-03
largest relative change, 1200 to 2400 rings = 7.6e-04
rays = 300000, worst bin deviation = 1.27 sigma
edge flux, s=0.01: rings 0.9091, law 0.9091
edge flux, s=0.1: rings 0.7597, law 0.7597
edge flux, s=0.5: rings 0.5858, law 0.5858
depth nm | rings | Knudsen | mouth-corrected | current/Fick
   0 | 0.90908 | 1.00000 | 0.89648 | 0.808
   1 | 0.81955 | 0.91704 | 0.82211 | 0.802
   2 | 0.74096 | 0.84097 | 0.75391 | 0.847
   5 | 0.55701 | 0.64855 | 0.58142 | 0.918
  10 | 0.35354 | 0.42062 | 0.37708 | 0.968
  20 | 0.14658 | 0.17692 | 0.15861 | 1.027
  40 | 0.02680 | 0.03130 | 0.02806 | 1.147
  60 | 0.00534 | 0.00554 | 0.00497 | 1.390
  80 | 0.00133 | 0.00101 | 0.00090 | 2.154
rms error to 3 decay lengths: Knudsen 19.0 %
rms error, mouth-corrected: 6.9 %
largest Knudsen error in J: s=0.01: 0.1000; s=0.0025: 0.0587
true flux overtakes Knudsen at 63.9 nm
floor flux: rings 1.18e-03, Knudsen 3.32e-04
direct mouth-to-floor flux = 1.00e-04
J s z^3/R^3 at s=0.2: 1.130 (50 R), 1.050 (100 R)
10 % flux depth: rings 24.43 nm, Knudsen 26.59 nm
10 % flux depth, mouth-corrected: 25.33 nm
uptake per entrant: rings 0.1979, Knudsen 0.2309
uptake per entrant, ray tracing: 0.1974
uptake with 10 % specular hits: 0.2127
T = 400 K, p = 100 mTorr, O fraction = 0.05
mean O speed = 728 m/s
O density = 1.21e+14 cm^-3
entering flux = 2.20e+18 cm^-2 s^-1
gas mean free path = 0.76 mm (diameter 0.35 nm)
upper bound on mean number of O atoms in the pore = 3.8e-05
site density = 5.0e+14 cm^-2
mouth site consumption time = 0.023 s
gas spreading time over decay length = 2.7e-10 s
10 % depth with atom radius 0.15 nm: 20.77 nm
adsorption 0.15 eV, hop barrier 0.075 eV, hop 0.3 nm
hops per stay = 8.8; decay length gain = 7.2 %
adsorption energy / kT = 4.35
pore area within 0.3 nm of wall = 51 %
verified
```
